# Locating a random-telegraph trap in a silica/hafnia gate stack: test program

```python
# Result under test: a random-telegraph trap in a silica/hafnia gate stack.
# S = -d ln(capture time / emission time)/dVG, g = S*kT/q.
# For a pinned silicon surface, depth in hafnia is
# x = g*t2 - (1-g)*t1*k2/k1, with thicknesses t and permittivities k.
# A channel of capacitance Cs adds ts = eps0*k1/Cs to the electrical path.
# Lengths are nm, energies eV, potentials V, charges elementary charges.
# The full-device check solves Schrodinger and Poisson equations together.
import numpy as np
from scipy.constants import k, e, epsilon_0, hbar, m_e
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import ai_zeros, expit

TEMP, SLOPE = 300.0, 32.0
K1, K2, T1, T2 = 3.9, 20.0, 1.0, 2.0
VT = k * TEMP / e
EPS = epsilon_0 / e * 1e-9
KIN = hbar**2 / (2 * m_e * e) * 1e18
STEP = 0.1
N1, N2, NSI, NBOX = 10, 20, 600, 200
NOX = N1 + N2


def physical_distance(equivalent, t1=T1, k2=K2):
    """Distance from silicon for a given equivalent silica thickness."""
    if equivalent <= t1:
        return equivalent
    return t1 + (equivalent - t1) * k2 / K1


def hafnia_depth(slope=SLOPE, temp=TEMP, k2=K2, t1=T1):
    lever = slope * k * temp / e
    total = t1 + T2 * K1 / k2
    return physical_distance(lever * total, t1, k2) - t1


g = SLOPE * VT
eot = T1 + T2 * K1 / K2
x = g * T2 - (1 - g) * T1 * K2 / K1
assert 0 < x < T2 and abs(x - 0.77) < 0.005
assert abs(hafnia_depth() - x) < 1e-10


def poisson_update(phi, permittivity, charge, stiffness):
    """Newton correction; charge and stiffness are per unit area."""
    a = EPS * permittivity / STEP
    residual = np.diff(a * np.diff(phi)) + charge[1:-1]
    band = np.zeros((3, len(phi) - 2))
    band[0, 1:] = a[1:-1]
    band[1] = -a[:-1] - a[1:] - stiffness[1:-1]
    band[2, :-1] = a[1:-1]
    return solve_banded((1, 1), band, -residual)


stack_eps = np.r_[np.full(N2, K2), np.full(N1, K1)]
stack_distance = np.arange(NOX, -1, -1) * STEP


def stack_trap_potential(voltage, sheet):
    phi = np.zeros(NOX + 1)
    phi[0] = voltage
    charge = np.zeros_like(phi)
    charge[N2] = sheet
    phi[1:-1] += poisson_update(phi, stack_eps, charge, 0 * phi)
    return np.interp(T1 + x, stack_distance[::-1], phi[::-1])


def log_times(level, relaxation):
    """Thermal multiphonon rates integrated over a two-dimensional band.

    The band edge is fixed 0.1 eV below the Fermi level, and the
    tunnelling factor is taken as independent of bias.
    """
    energy = np.linspace(-0.1, 1.5, 6401)
    gap = level - energy
    width = 4 * relaxation * VT
    capture = expit(-energy / VT) * np.exp(-(relaxation + gap)**2 / width)
    emission = expit(energy / VT) * np.exp(-(relaxation - gap)**2 / width)
    return (-np.log(np.trapezoid(capture, energy)),
            -np.log(np.trapezoid(emission, energy)))


# With a pinned surface, multiphonon rates and a numerical potential
# must recover the stated slope.
voltages = np.linspace(0.55, 0.65, 11)
level_offset = g * 0.6
sheet_density = 0.05
ratio_slopes, capture_slopes = [], []
for sheet in (0.0, sheet_density):
    for relaxation in (0.5, 1.0):
        times = np.array([log_times(
            level_offset - stack_trap_potential(v, sheet), relaxation)
            for v in voltages])
        ratio_slopes.append(np.polyfit(voltages, times[:, 0] - times[:, 1], 1)[0])
        capture_slopes.append(np.polyfit(voltages, times[:, 0], 1)[0])
assert np.allclose(ratio_slopes, -SLOPE, rtol=1e-5)
assert max(abs(s) for s in capture_slopes) < 0.8 * SLOPE
charge_shift = (stack_trap_potential(0.6, sheet_density)
                - stack_trap_potential(0.6, 0.0))
assert charge_shift > 0.01

# Rough silicon parameters, used to size the finite channel response.
# Electrons meet a hard wall at the silica; a finite barrier would make
# the trap depths about 0.04 nm larger.
NA = 1e-3
NI = 1e-11
GAP = 1.12
KSI = 11.7
EC_BULK = GAP / 2 + VT * np.log(NA / NI)
LADDERS = ((2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916)))


def subbands(potential_energy, mass):
    hop = KIN / (mass * STEP**2)
    return eigh_tridiagonal(
        potential_energy + 2 * hop,
        np.full(len(potential_energy) - 1, -hop),
        select='i', select_range=(0, 19))


# The discretized quantum levels are checked in an analytic linear well.
linear_z = np.arange(1, NBOX + 1) * STEP
linear_field = 0.1
linear_levels = subbands(linear_field * linear_z, 0.916)[0]
airy_level = -ai_zeros(1)[0][0] * (KIN * linear_field**2 / 0.916)**(1 / 3)
assert abs(linear_levels[0] / airy_level - 1) < 0.005

z = np.arange(-NOX, NSI + 1) * STEP
device_eps = np.r_[stack_eps, np.full(NSI, KSI)]
weight = np.where(z > STEP / 2, 1.0, 0.0)
weight[NOX] = 0.5


def electron_density(phi):
    density = np.zeros_like(phi)
    region = slice(NOX + 1, NOX + 1 + NBOX)
    for valleys, mass_z, mass_dos in LADDERS:
        values, vectors = subbands(EC_BULK - phi[region], mass_z)
        occupation = (valleys * mass_dos * VT / (2 * np.pi * KIN)
                      * np.logaddexp(0, -values / VT))
        density[region] += vectors**2 @ occupation / STEP
    return density


def solve_device(voltage):
    surface = 1.1
    width = np.sqrt(2 * EPS * KSI * surface / NA)
    phi = surface * np.maximum(1 - z / width, 0)**2
    phi[:NOX + 1] = np.interp(
        np.arange(NOX + 1), [0, N2, NOX],
        [voltage, surface + (voltage - surface) * T1 / eot, surface])
    phi[-1] = 0.0
    for _ in range(500):
        n = electron_density(phi)
        p = NA * np.exp(-np.maximum(phi, -0.3) / VT)
        charge = weight * STEP * (p - n - NA)
        stiffness = weight * STEP * (p + n) / VT
        correction = poisson_update(phi, device_eps, charge, stiffness)
        phi[1:-1] += np.clip(correction, -0.2, 0.2)
        if np.max(np.abs(correction)) < 1e-9:
            break
    else:
        raise AssertionError('Schrodinger-Poisson iteration did not converge')
    n = electron_density(phi)
    p = NA * np.exp(-phi / VT)
    total = np.sum((weight * STEP * (n + NA - p))[:-1])
    return phi, np.sum(n) * STEP, total


device_results = []
for voltage in (1.6, 2.0):
    low, _, q_low = solve_device(voltage - 0.02)
    middle, sheet_n, _ = solve_device(voltage)
    high, _, q_high = solve_device(voltage + 0.02)
    response = (high - low) / 0.04
    surface_response = response[NOX]
    channel_cap = (q_high - q_low) / (high[NOX] - low[NOX])
    ts = EPS * K1 / channel_cap
    equivalent = g * eot - (1 - g) * ts
    formula_depth = physical_distance(equivalent) - T1
    direct_depth = np.interp(g, response[:NOX + 1][::-1],
                             -z[:NOX + 1][::-1]) - T1
    assert 0 < surface_response < g
    assert abs(formula_depth - direct_depth) < 1e-3
    assert direct_depth < x
    silica_field = (middle[N2] - middle[NOX]) / T1 * 10
    device_results.append((voltage, sheet_n * 1e14, middle[NOX],
                           surface_response, ts, direct_depth, silica_field))

# Gate emission changes the ratio even when the channel is stiff.
leak, gate_bias = 0.1, 1.0


def leaky_log_ratio(delta_voltage):
    u = -g * delta_voltage / VT
    channel_fill = expit(-u)
    gate_fill = expit(-u - (gate_bias + delta_voltage) / VT)
    emission = 1 - channel_fill + leak * (1 - gate_fill)
    capture = channel_fill + leak * gate_fill
    return np.log(emission / capture)


dv = 1e-5
leaky_slope = (leaky_log_ratio(dv) - leaky_log_ratio(-dv)) / (2 * dv)
leaky_ratio = np.exp(leaky_log_ratio(0))
assert abs(leaky_slope + SLOPE * (1 - leak / leaky_ratio)) < 1e-4

# Rough WKB barriers at the last bias; trap at the channel Fermi level.
# The trap is put at the pinned-surface depth x. At the moving-surface
# depth of about 0.40 nm, ln K is about 6.8.
OFFSET1, OFFSET2, MASS1, MASS2 = 3.1, 1.5, 0.4, 0.15


def tunnel_action(start, stop, offset, mass):
    distance = np.linspace(start, stop, 1001)
    potential = np.interp(-distance, z, middle)
    barrier = EC_BULK + offset - potential
    assert np.min(barrier) > 0
    return 2 * np.trapezoid(np.sqrt(mass * barrier / KIN), distance)


channel_action = (tunnel_action(0, T1, OFFSET1, MASS1)
                  + tunnel_action(T1, T1 + x, OFFSET2, MASS2))
gate_action = tunnel_action(T1 + x, T1 + T2, OFFSET2, MASS2)

print(f'Inputs: T={TEMP:.0f} K, S={SLOPE:.0f} 1/V')
print(f'Silica: {T1:.1f} nm, permittivity {K1:.1f}')
print(f'Hafnia: {T2:.1f} nm, permittivity {K2:.1f}')
print(f'Thermal voltage: {VT*1000:.3f} mV')
print(f'Lever arm g: {g:.4f} (no unit)')
print(f'Stack equivalent thickness: {eot:.3f} nm')
print(f'Equivalent distance to trap, pinned surface: {g*eot:.4f} nm')
print(f'Trap depth in hafnia, pinned surface: {x:.3f} nm')
print(f'Trap distance from silicon, pinned surface: {T1+x:.3f} nm')
print(f'Trap distance from gate, pinned surface: {T2-x:.3f} nm')
print(f'Slope for trap at silica/hafnia interface, pinned surface: {T1/eot/VT:.2f} 1/V')
print(f'Slope for trap at gate: {1/VT:.2f} 1/V')
print(f'Numerical ratio slope: {ratio_slopes[0]:.4f} 1/V')
print(f'Capture-time slope, relaxation 1 eV, fixed band edge: {capture_slopes[1]:.2f} 1/V')
print(f'Fixed interface charge tested: {sheet_density*1e14:.1e} e/cm2')
print(f'Trap potential shift from it, pinned surface: {charge_shift*1000:.1f} mV')
print(f'Ratio slope with fixed charge, pinned surface: {ratio_slopes[2]:.4f} 1/V')
print(f'Pinned-surface depth change for slope +1/V: {hafnia_depth(slope=33)-x:+.3f} nm')
print(f'Pinned-surface depth change for temperature +5 K: {hafnia_depth(temp=305)-x:+.3f} nm')
print(f'Pinned-surface depth at hafnia permittivity 18: {hafnia_depth(k2=18):.3f} nm')
print(f'Pinned-surface depth at hafnia permittivity 22: {hafnia_depth(k2=22):.3f} nm')
print(f'Pinned-surface depth change for silica +0.1 nm: {hafnia_depth(t1=1.1)-x:+.3f} nm')
print(f'Opposite sign, gate exchange, pinned surface only: {(1-g)*eot:.3f} nm from silicon')
print(f'Rough silicon model: doping {NA*1e21:.1e} cm^-3, gap {GAP:.2f} eV')
for voltage, density, psi, response, ts, depth, field in device_results:
    print(f'Gate bias above flat band: {voltage:.1f} V')
    print(f'  Electron sheet density: {density:.2e} cm^-2')
    print(f'  Surface potential: {psi:.3f} V; response: {response:.3f} V/V')
    print(f'  Channel equivalent thickness: {ts:.3f} nm')
    print(f'  Depth past silica/hafnia interface: {depth:.3f} nm')
    print(f'  Silica field: {field:.2f} MV/cm')
print(f'Gate/channel rate constant tested, K: {leak:.2f} (no unit)')
print(f'Time ratio with gate emission: {leaky_ratio:.3f} (no unit)')
print(f'Slope with gate emission: {leaky_slope:.2f} 1/V')
print(f'Upper bound on K/(time ratio) if K is independent of bias: {1-g:.4f} (no unit)')
print(f'Rough barriers: silica {OFFSET1:.1f}, hafnia {OFFSET2:.1f} eV')
print(f'Rough masses: silica {MASS1:.2f}, hafnia {MASS2:.2f} electron masses')
print(f'WKB exponent to channel, pinned-surface depth: {channel_action:.2f} (no unit)')
print(f'WKB exponent to gate, pinned-surface depth: {gate_action:.2f} (no unit)')
print(f'WKB estimate of ln K, pinned-surface depth: {channel_action-gate_action:.2f} (no unit)')
print('PASS')
```

Output:

```
Inputs: T=300 K, S=32 1/V
Silica: 1.0 nm, permittivity 3.9
Hafnia: 2.0 nm, permittivity 20.0
Thermal voltage: 25.852 mV
Lever arm g: 0.8273 (no unit)
Stack equivalent thickness: 1.390 nm
Equivalent distance to trap, pinned surface: 1.1499 nm
Trap depth in hafnia, pinned surface: 0.769 nm
Trap distance from silicon, pinned surface: 1.769 nm
Trap distance from gate, pinned surface: 1.231 nm
Slope for trap at silica/hafnia interface, pinned surface: 27.83 1/V
Slope for trap at gate: 38.68 1/V
Numerical ratio slope: -32.0000 1/V
Capture-time slope, relaxation 1 eV, fixed band edge: -15.81 1/V
Fixed interface charge tested: 5.0e+12 e/cm2
Trap potential shift from it, pinned surface: 40.1 mV
Ratio slope with fixed charge, pinned surface: -32.0000 1/V
Pinned-surface depth change for slope +1/V: +0.184 nm
Pinned-surface depth change for temperature +5 K: +0.098 nm
Pinned-surface depth at hafnia permittivity 18: 0.857 nm
Pinned-surface depth at hafnia permittivity 22: 0.680 nm
Pinned-surface depth change for silica +0.1 nm: -0.089 nm
Opposite sign, gate exchange, pinned surface only: 0.240 nm from silicon
Rough silicon model: doping 1.0e+18 cm^-3, gap 1.12 eV
Gate bias above flat band: 1.6 V
  Electron sheet density: 2.61e+12 cm^-2
  Surface potential: 1.188 V; response: 0.300 V/V
  Channel equivalent thickness: 0.597 nm
  Depth past silica/hafnia interface: 0.240 nm
  Silica field: 2.96 MV/cm
Gate bias above flat band: 2.0 V
  Electron sheet density: 7.18e+12 cm^-2
  Surface potential: 1.292 V; response: 0.233 V/V
  Channel equivalent thickness: 0.422 nm
  Depth past silica/hafnia interface: 0.395 nm
  Silica field: 5.10 MV/cm
Gate/channel rate constant tested, K: 0.10 (no unit)
Time ratio with gate emission: 1.200 (no unit)
Slope with gate emission: -29.33 1/V
Upper bound on K/(time ratio) if K is independent of bias: 0.1727 (no unit)
Rough barriers: silica 3.1, hafnia 1.5 eV
Rough masses: silica 0.40, hafnia 0.15 electron masses
WKB exponent to channel, pinned-surface depth: 12.97 (no unit)
WKB exponent to gate, pinned-surface depth: 3.77 (no unit)
WKB estimate of ln K, pinned-surface depth: 9.20 (no unit)
PASS
```
